Why correct exciton energies can accompany wrong oscillator strengths

**Q:** My Bethe-Salpeter energies are converged. For the absorption strengths I combine the eigenvectors with interband dipoles from a separate band calculation: same structure, same k points, same band energies. Since the energies are right, the strengths must be right too.

**A:** That does not follow. The energies do not depend on the phases of your Bloch states, whereas the strength is a coherent sum that does, unless both of its factors use the same states. Let us write down what you compute. I take a static screened attraction, vertical transitions, one conduction band c, one valence band v and one spin copy. Electron-hole exchange and the coupling to de-excitations (the part dropped in the Tamm-Dancoff approximation) are left out. The exciton is

|S> = Σ_k A_k c†_ck c_vk |0>,  Σ_k |A_k|² = 1.

The attraction moves the electron from k' to k, with amplitude <c_k|c_k'> between cell-periodic parts. Moving the hole from k' to k means moving a valence electron from k to k', with amplitude <v_k'|v_k>. Acting on the pair at k', the valence operators give

c†_vk' c_vk c_vk' |0> = −c†_vk' c_vk' c_vk |0> = −c_vk |0>.

This exchange of fermion operators supplies the minus sign of the attraction. The factor 1/2 in the pair interaction cancels against the two ways of choosing which density operator acts on the electron. Hence, for a layer of area 𝒜,

H_kk' = (E_ck − E_vk) δ_kk' − W(k−k') <c_k|c_k'><v_k'|v_k> / 𝒜,
Σ_k' H_kk' A_k' = E A_k.

The strength for light polarized along x is

f = (2m₀E/ħ²)|D|²,  D = Σ_k A_k* x_k,  x_k = <c_k|x|v_k>.

**Q:** The position operator is awkward in a crystal. How is x_k obtained?

**A:** From the velocity. With H(k) = e^(−ik·r) H e^(ik·r), differentiation gives ∂H(k)/∂k_x = −i e^(−ik·r)[x,H]e^(ik·r). Since [x,H] = iħv_x, this derivative is ħv_x. Taking the same commutator between c and v gives (E_v − E_c)x_k = iħ<c|v_x|v>, so

x_k = <c_k|∂H/∂k_x|v_k> / [i(E_ck − E_vk)].

Now change the phases, as any eigensolver is free to do:

|c_k> → e^(iα_k)|c_k>,  |v_k> → e^(iβ_k)|v_k>,  θ_k = α_k − β_k.

The two overlaps in H acquire e^(−iα_k + iα_k') and e^(−iβ_k' + iβ_k). Their product is e^(−iθ_k)e^(iθ_k'), and the diagonal is unchanged. With U = diag(e^(iθ_k)),

H → U†HU,  A → U†A,  x → U†x.

The first relation is a unitary transformation, so every eigenvalue stays put. The dipole also survives, because A†x → A†UU†x = A†x. But this cancellation needs A and x to change together. If A comes from one run and x from another, then

D' = Σ_k A_k* x_k e^(−iθ_k),

where θ_k is now the relative phase between the runs. Your correct energies carry no information about it.

**Q:** Must the two runs differ in phase? If I repeat a run with the same solver, I might get the same vectors.

**A:** You might, and then no harm is done. A common phase θ, independent of k, is harmless too, since it leaves |D'| alone. The damage requires θ_k to vary over the k points where the exciton has weight. Iterative solvers started from random vectors can produce such variation.

**Q:** Then I would expect some noise on the strength, averaging out over many k points.

**A:** Let a_k = A_k* x_k, and suppose the phases are independent and uniform. Then

<|D'|²> = Σ_kl a_k a_l* <e^(−i(θ_k − θ_l))> = Σ_k |a_k|² ≡ I,

because the average vanishes unless k = l. The cross terms, which made the line strong, are gone. For the scatter, expand |D'|⁴ as a sum over a_k a_l* a_m a_n*. A term survives if k = l and m = n, or if k = n and m = l. Each pairing gives I², and the terms with all four labels equal have been counted twice, so

<|D'|⁴> = 2I² − Σ_k|a_k|⁴,
variance of |D'|² = I² − Σ_k|a_k|⁴.

When many k points contribute, the scatter is nearly as large as the mean. It is not small noise around the correct value.

**Q:** My crystal has real wavefunctions, so only signs are free. Does that save me?

**A:** No. Independent random signs s_k satisfy <s_k s_l> = δ_kl, and the mean is again I.

**Q:** A finer k mesh should at least reduce the error.

**A:** It makes it worse for a bound exciton. Let φ(r) be the normalized envelope in the electron-hole separation r:

φ(r) = 𝒜^(−1/2) Σ_k A_k e^(ik·r).

If x_k is nearly a constant x₀ over the exciton, in a smooth choice of phases, then

D = x₀ Σ_k A_k* = x₀ √𝒜 φ*(0),
|D|² = 𝒜|x₀|²|φ(0)|²,
I = |x₀|² Σ_k|A_k|² = |x₀|².

A denser mesh represents a larger periodic area. The correct strength per area tends to a constant, while the corrupted mean falls as 1/𝒜. The ratio between them is 𝒜|φ(0)|², which is the number of exciton areas in the periodic box if 1/|φ(0)|² is taken as the area of one exciton.

**Q:** I would like to see this in a definite case.

**A:** Take a 3 nm cubic GaN well grown on (001), with rough illustrative inputs: transition edge E₀ = 3.5 eV, masses m_e = 0.2 and m_h = 0.8 in units of m₀, static relative permittivity ε = 9.5 and Kane energy E_P = 16 eV. It is a two-band model, not an ab initio calculation. Its matrix elements are

H_cc = E₀ + a_c k²,  H_vv = −a_v k²,  H_cv = P(k_x − ik_y),
P² = (ħ²/2m₀)E_P/2.

To second order in k, the coupling pushes the conduction band up and the valence band down by P²k²/E₀. Requiring the stated masses fixes

a_c = (ħ²/2m₀)[1/m_e − E_P/(2E₀)],
a_v = (ħ²/2m₀)[1/m_h − E_P/(2E₀)].

For m_h = 0.8 this makes a_v negative, −1.04 ħ²/2m₀, so the model valence band has the stated mass only near k = 0. It flattens out near k = 4 nm⁻¹, at −0.27 eV, and bends upward beyond. The model bands are not meant to be realistic at such k. At k = 0, |x₀| = P/E₀. With ħ²/2m₀ = 0.0381 eV nm², P = √(0.0381 × 8) = 0.552 eV nm and |x₀| = 0.158 nm.

**Q:** And the attraction inside the well?

**A:** Two charges at heights z and z' have the in-plane Coulomb transform e²e^(−q|z−z'|)/(2ε₀εq). Averaging over the lowest infinite-well density ρ(z) = (2/d)sin²(πz/d) for both carriers gives

W(q) = e²F(q)/(2ε₀εq),
F(q) = ∫∫ρ(z)ρ(z')e^(−q|z−z'|) dz dz'.

The point q = 0 needs care. The singularity 1/q is integrable in two dimensions, but a mesh sum cannot evaluate it there. Let Δ = 2π/L be the mesh step and write q = Δn. Omitting the origin leaves an error of size Δ² × 1/Δ = Δ, with coefficient

C = lim [∫d²n/|n| − Σ_(n≠0) 1/|n|],

where both terms have the same smooth cutoff, which is then moved to infinity. Since F(q)/q = 1/q − <|z−z'|> + …, the value used at the origin is

W(0) → (e²/2ε₀ε)[C/Δ − <|z−z'|>].

As a test of the attraction and of the coherent sum, I switched the band coupling nearly off, keeping the masses, and used a constant interband operator. The sum then gives |φ(0)|². On a mesh with L = 24 nm and cutoff 5.76 nm⁻¹, the binding is 51.9 meV and |φ(0)|² is 0.067 nm⁻². A real-space variational calculation with 16 Gaussians gives 51.6 meV and 0.069 nm⁻².

**Q:** What happens to the lowest exciton with the coupling restored?

**A:** I used a periodic square of side L = 30 nm with 1009 k points. The 1s exciton lies at 3.4485 eV, so it is bound by 51.5 meV. With consistent states, |D|² = 1.278 nm² and

f/𝒜 = E|D|² / [(ħ²/2m₀)L²]
    = 3.4485 × 1.278 / (0.0381 × 900)
    = 0.128 nm⁻².

The incoherent sum is I = 0.0242 nm², close to |x₀|² = 0.0249 nm². The correct strength is therefore 1.278/0.0242 ≈ 53 times the expected mixed one.

I then restarted the band solver from random vectors, which reproduces the bands with new phases. Three such runs gave f/𝒜 = 0.0020, 0.0030 and 0.0007 nm⁻². Over 2000 runs the mean was 0.00233 nm⁻², against 0.00243 from the formula. That is 4% low, about 1.9 standard errors. The relative scatter was 0.94, against 0.96 predicted. Random signs gave a mean of 0.996 I.

With the cutoff held at 3.77 nm⁻¹, the mesh dependence is:

L = 20 nm: correct 0.125, predicted mixed mean 0.00548 nm⁻²
L = 30 nm: correct 0.128, predicted mixed mean 0.00243 nm⁻²
L = 40 nm: correct 0.129, predicted mixed mean 0.00137 nm⁻²

Doubling L divides the mixed mean by four and changes the correct value by 3%.

**Q:** So bright lines fade. Are forbidden lines at least safe?

**A:** They are not. The model has a twofold rotation, σ_z H(k) σ_z = H(−k). Choose |c_−k> = σ_z|c_k> and |v_−k> = −σ_z|v_k>. The overlap products in the attraction are then the same at (−k,−k') as at (k,k'), so exciton amplitudes can be chosen even or odd in k. Differentiating the symmetry relation gives ∂H/∂k_x at −k equal to −σ_z(∂H/∂k_x)σ_z at k. This minus sign cancels the one in |v_−k>, so x_−k = x_k. An odd exciton has D = 0 because k and −k cancel.

That cancellation is also a phase relation, and random phases destroy it. On this mesh the lowest dark state is the third exciton, at 3.490 eV. That order is an effect of the finite box: for L of 45 nm and more, the two odd states near 3.490 eV are second and third, below the bright 2s state. Its correct |D|² is 2 × 10⁻²⁶ nm², which is rounding error. Its mixed mean is 0.0244 nm², practically the same as that of the 1s state. In the first mixed run, 239 states had a larger f than the 1s exciton; in the correct spectrum there are none.

**Q:** I would have noticed, because I check the independent-particle spectrum and the total strength.

**A:** Neither check needs the relative phases. The independent-particle spectrum contains |x_k|² at each k separately. For the total, let the columns of the unitary matrix 𝐀 be all the exciton vectors, and let x' be the mixed dipoles. Then

Σ_S|D'_S|² = x'†𝐀𝐀†x' = x'†x' = Σ_k|x_k|².

In the example both sums are 10.554 nm². Strength is moved among excitons, and the total dipole weight stays the same.

**Q:** But f contains the energy. Does the sum of f survive as well?

**A:** It does not, though the change can be small. Using H = Σ_S E_S|A_S><A_S|,

Σ_S E_S|D_S|² = x†Hx.

For mixed dipoles, averaging over independent phases removes the off-diagonal terms and leaves Σ_k H_kk|x_k|². What is lost is the attraction between different k points. Dividing by Σ_k|x_k|² gives the mean energy of the spectrum: 4.316 eV when consistent and 4.514 eV in the mixed average. Both means rise with the cutoff (4.69 and 4.92 eV at 4.82 nm⁻¹). The summed f is 4.6% too high on this mesh, and 4.0 to 4.7% too high for cutoffs from 2.5 to 5.7 nm⁻¹, while the 1s line is too weak by a factor of about 53. A total that agrees to a few percent says little about individual lines.

**Q:** Suppose my phases vary smoothly with k instead of jumping at random. Is the result then safe?

**A:** Take the linear phase e^(ik·R), which arises if the conduction states are referred to a home cell shifted by a lattice vector R. For constant x₀,

D' = x₀ Σ_k A_k* e^(ik·R) = x₀ √𝒜 φ*(−R).

The sum now reads the envelope at separation R instead of at zero. With R = 0.45 nm along x, roughly the cubic lattice constant, the 1s strength in the example is 0.934 of its correct value at this cutoff, and 0.924 when the cutoff is converged. This error is harder to see than the random one, because 7 to 8% looks like a convergence problem. The loss is small here mainly because the envelope changes little between zero separation and 0.45 nm: with the band coupling off and a constant dipole, the converged ratio is 0.88. For a more compact exciton the same shift can do more harm.

**Q:** I cannot easily rerun everything. Can the separate dipoles be repaired?

**A:** Yes, if both sets of wavefunctions were stored at the same k points. Call the run that gave the exciton vectors A and the run that gave the dipoles B. For each band or degenerate group n, form

O_n = <n,A|n,B>.

When both runs span the same states, |n,B> = |n,A>O_n with O_n unitary. Inserting this into the dipole gives

x_B = O_c† x_A O_v.

Multiplying by O_c from the left and by O_v† from the right,

x_A = O_c x_B O_v†.

For isolated bands each O is a phase factor. In the example the repaired strength is 0.12849 nm⁻², equal to the correct one at all printed digits. If the runs differ in basis or potential, O is in general no longer exactly unitary, and its departure from unitarity shows how much of one set of states lies outside the span of the other.

**Q:** My bands are spin degenerate. Can I take the phase of each diagonal overlap?

**A:** That is not enough. Within a degenerate group the solver may return any unitary mixture, so O is a matrix and its off-diagonal elements matter. I doubled both bands of the model, gave each run random mixtures, and summed the strength over the four lowest, degenerate excitons. On a small mesh of 29 k points, correcting the diagonal phases alone gave 0.18 of the correct strength in one random trial; over many trials the mean is about 0.26, with a scatter of 0.09. The full matrices restore it, by the algebra above.

The simpler course is to compute the exciton matrix and the dipoles from one stored set of states. To test a workflow, multiply the stored states by random phases at each k, or by random unitary matrices within degenerate groups, and rerun the later steps. The strengths, summed over any degenerate excitons, must not change. If an old dipole file is still being read, the amplitudes change and the dipoles do not, and the fault appears.

**Q:** How far may I carry these numbers over to a real GaN well?

**A:** The phase argument carries over, but the strengths are rough. An ideal unstrained cubic well grown on (001) has no built-in polarization field. Polar wurtzite wells can have fields of order 1 MV/cm along the growth axis. Across 3 nm that is a potential drop of about 0.3 eV, roughly twice the spacing of 157 meV between the two lowest hole subbands. Such a field pulls electron and hole towards opposite sides of the well and reduces their overlap, an effect the model leaves out. The largest uncertainty I sized is screening. The optical-phonon energy, roughly 90 meV, is 1.75 times the binding, so the lattice cannot be assumed to follow the pair fully. Replacing ε = 9.5 by a rough electronic value of 5.4 raises the binding to 127 meV and f/𝒜 to 0.239 nm⁻² on the same mesh; this more compact exciton needs a higher k cutoff for a converged strength, which is about 0.248 nm⁻². The hole mass is a further limit. The value 0.8 is typical of heavy-hole motion along the growth axis, but the exciton moves in the plane, where a simple estimate for a (001) well is nearer 0.3. Halving the mass to 0.4, with ε = 9.5, gives 46 meV and 0.100 nm⁻², and a mass of 0.3 lowers them further, to about 43 meV and 0.087 nm⁻². A spin-orbit splitting of roughly 15 meV is 0.29 of the binding, so real valence bands mix more than this model allows. By comparison, raising the k cutoff to 4.82 nm⁻¹ changes f by 1%, converging both cutoff and box raises it by 2%, to 0.131 nm⁻², and the estimated long-range exchange is 0.2 meV. At 300 K the thermal energy is 26 meV, half the binding, so broadening and ionization matter for a measured spectrum. All strengths here are for one spin copy; without exchange, the second copy doubles them.

**Q:** So when I report a strength, agreement of the energies is not evidence for it.

**A:** It tests only the eigenvalues of the exciton matrix, which no rephasing changes. The strength also needs the dipoles in the same phasing as the eigenvectors. The numerical output below lists the values for this example.

Numbers as computed

```
Input edge 3.5 eV, Kane energy 16.0 eV
Input masses: electron 0.2, hole 0.8 (m0)
Input permittivity 9.5, well width 3.0 nm
Mesh: L = 30 nm, 1009 k points
Mesh: k cutoff = 3.77 1/nm
1s exciton energy = 3.4485 eV
1s binding energy = 51.5 meV
Dipole |x| at k=0 = 0.1577 nm
Coherent |D|^2, 1s = 1.2776 nm^2
Incoherent sum, 1s = 0.02418 nm^2
Coherent/incoherent = 52.8
Correct f/area, 1s = 0.12849 1/nm^2
Mixed run 1 f/area = 0.001954 1/nm^2
Mixed run 2 f/area = 0.003013 1/nm^2
Mixed run 3 f/area = 0.000700 1/nm^2
Mixed mean f/area, 2000 runs = 0.002334 1/nm^2
Predicted mixed mean = 0.002432 1/nm^2
Mixed relative scatter: sampled 0.941, law 0.964
Random signs: mean/incoherent sum = 0.996
Repaired f/area = 0.12849 1/nm^2
Dark exciton: state 3, energy 3.4902 eV
Dark |D|^2 correct = 2.4e-26 nm^2
Dark |D|^2 mixed mean = 0.02435 nm^2
States brighter (in f) than 1s: correct 0
Same count, mixed run 1: 239
Sum of |D|^2: correct 10.55434 nm^2
Sum of |D|^2: mixed run 1 10.55434 nm^2
Centroid: correct 4.3162 eV
Centroid: mixed 4.5144, law 4.5143 eV
Energy-weighted sum error = 4.59 %
Smooth phase, R = 0.45 nm: f ratio = 0.934
L=20 nm: f/area correct 0.12505 1/nm^2
L=20 nm: mixed mean 0.005478 1/nm^2
L=40 nm: f/area correct 0.12881 1/nm^2
L=40 nm: mixed mean 0.001368 1/nm^2
Envelope test binding: k 51.87, real space 51.64 meV
Envelope at zero squared: k 0.0667, real 0.0686 1/nm^2
Degenerate bands, phase-only repair/correct = 0.183
Higher cutoff 4.82 1/nm: f changes 1.00 %
Permittivity 5.4: binding 126.9 meV
Permittivity 5.4: f/area 0.23910 1/nm^2
Hole mass 0.4: binding 45.9 meV
Hole mass 0.4: f/area 0.10000 1/nm^2
Subband spacing: hole 157, electron 627 meV
Spin-orbit (rough input) / binding = 0.29
LO phonon (rough input) / binding = 1.75
Long-range exchange scale = 0.193 meV
Thermal energy at 300 K = 25.9 meV
Envelope decay length = 2.15 nm
Ionizing field scale = 0.240 MV/cm
```
